# Counterpoise-corrected Hartree–Fock for hydrogen pairs and model bilayers: a program that tests the result

```python
# Result under test: in a finite localised basis the uncorrected interaction
# energy of two closed-shell fragments contains a spurious attraction
#   D = (E_A - E_A_ghost) + (E_B - E_B_ghost) >= 0,
# where E_A is the energy of fragment A in its own basis and E_A_ghost its
# energy when the basis functions (no nuclei, no electrons) of B are added.
#   raw = E_AB - E_A - E_B,   cp = E_AB - E_A_ghost - E_B_ghost.
# Fragments: H2 molecules, or flat finite flakes of them, stacked along z.
# Internal units: hartree and bohr. Printed units are given with each number.
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
MEV = const.physical_constants['Hartree energy in eV'][0] * 1000.0
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
BOND_NM, SPACING_NM, LATERAL_NM = 0.074, 0.34, 0.38


def hydrogen(center_nm, axis=(1, 0, 0), bond_nm=BOND_NM):
    """Positions (bohr) of the two nuclei of one H2 molecule."""
    center, axis = np.array(center_nm, float), np.array(axis, float)
    return [(center + s * 0.5 * bond_nm * axis) / BOHR_NM for s in (-1, 1)]


def build(real, ghosts, basis):
    atoms = [('H', tuple(p)) for p in real]
    atoms += [('ghost-H', tuple(p)) for p in ghosts]
    return gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0)


def hartree_fock(real, ghosts, basis):
    mf = scf.RHF(build(real, ghosts, basis))
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def energy(real, ghosts, basis):
    return hartree_fock(real, ghosts, basis).e_tot


def interaction(frag_a, frag_b, basis):
    """Raw and counterpoise energies of two symmetry-equivalent fragments."""
    pair = energy(frag_a + frag_b, [], basis)
    alone = energy(frag_a, [], basis)
    ghosted = energy(frag_a, frag_b, basis)
    assert alone - ghosted > -1e-9   # larger variational space
    return pair - 2 * alone, pair - 2 * ghosted, alone


lower = hydrogen((0, 0, 0))
upper = hydrogen((0, 0, SPACING_NM))
print(f"H2 bond length {BOND_NM:.3f} nm, layer spacing {SPACING_NM:.2f} nm")

# Basis comparison at the reference spacing
print("Hartree-Fock pair: basis, E(H2)/hartree, raw, cp, D/meV")
table = {}
for basis in ('sto-3g', '3-21g', '6-31g', '6-31g**', 'cc-pvdz',
              'aug-cc-pvdz', 'aug-cc-pvtz'):
    raw, cp, alone = interaction(lower, upper, basis)
    table[basis] = (raw, cp)
    print(f"  {basis:12s} {alone:.6f} {raw*MEV:9.4f} {cp*MEV:9.4f} "
          f"{(cp-raw)*MEV:9.4f}")
spurious = {b: v[1] - v[0] for b, v in table.items()}
assert spurious['aug-cc-pvtz'] < spurious['6-31g']
assert table['aug-cc-pvtz'][1] > 0   # repulsive without correlation

# The two fragments are equivalent, checked by ghosting the other one
low_a = energy(lower, upper, '6-31g')
low_b = energy(upper, lower, '6-31g')
assert abs(low_a - low_b) < 1e-8

# Second-order prediction of the ghost lowering from monomer orbitals
mono = hartree_fock(lower, [], '6-31g')
mol = build(lower, upper, '6-31g')
occ = np.zeros(mol.nao)
occ[:mono.mol.nao] = mono.mo_coeff[:, 0]
val, vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
s_half = (vec * np.sqrt(val)) @ vec.T
s_inv_half = (vec / np.sqrt(val)) @ vec.T
virt = s_inv_half @ null_space((s_half @ occ)[None, :])
eri = mol.intor('int2e')
coulomb = np.einsum('pqrs,r,s->pq', eri, occ, occ)
exchange = np.einsum('prqs,r,s->pq', eri, occ, occ)
fock = scf.hf.get_hcore(mol) + 2 * coulomb - exchange
coupling = virt.T @ fock @ occ
curvature = virt.T @ (fock + 3 * exchange - coulomb) @ virt
curvature -= (occ @ fock @ occ) * np.eye(virt.shape[1])
predicted = 2 * coupling @ np.linalg.solve(curvature, coupling)
actual = mono.e_tot - low_a
print(f"6-31G lowering of one H2, self-consistent: {actual*MEV:.5f} meV")
print(f"6-31G lowering of one H2, second order: {predicted*MEV:.5f} meV")
# neglected terms are cubic in the small mixing amplitudes
assert abs(predicted / actual - 1) < 0.05

# Control: same ghost functions, much better basis on the real molecule
good = gto.basis.load('aug-cc-pvtz', 'H')
small = gto.basis.load('6-31g', 'H')
control = (energy(lower, [], 'aug-cc-pvtz')
           - energy(lower, upper, {'H': good, 'ghost-H': small}))
print(f"Same 6-31G ghosts, aug-cc-pVTZ molecule: {control*MEV:.5f} meV")
assert -1e-9 < control < 0.5 * actual

# Distance scan
print("6-31G scan: spacing/nm, raw, cp, D/meV")
for distance in (0.28, 0.34, 0.40, 0.46, 0.52, 0.60):
    raw, cp, _ = interaction(lower, hydrogen((0, 0, distance)), '6-31g')
    print(f"  {distance:.2f} {raw*MEV:10.5f} {cp*MEV:10.5f} "
          f"{(cp-raw)*MEV:10.5f}")

# Long-range limit: quadrupoles lying perpendicular to their separation
far_nm = 0.80
mono = hartree_fock(lower, [], 'aug-cc-pvdz')
nao = mono.mol.nao
moments = mono.mol.intor('int1e_rr').reshape(3, 3, nao, nao)
second = -np.einsum('xypq,qp->xy', moments, mono.make_rdm1())
second += sum(np.outer(p, p) for p in lower)
theta = second[0, 0] - 0.5 * (second[1, 1] + second[2, 2])
multipole = 2.25 * theta**2 / (far_nm / BOHR_NM)**5
raw, cp, _ = interaction(lower, hydrogen((0, 0, far_nm)), 'aug-cc-pvdz')
print(f"H2 quadrupole, HF/aug-cc-pVDZ: {theta:.4f} e bohr^2")
print(f"At {far_nm:.2f} nm, aug-cc-pVDZ: raw {raw*MEV:.5f} meV, "
      f"cp {cp*MEV:.5f} meV")
print(f"At {far_nm:.2f} nm, quadrupole formula: {multipole*MEV:.5f} meV")
# higher multipoles and induction remain at this finite distance
assert abs(cp / multipole - 1) < 0.10

# Finite model bilayers: error per facing pair as the contact area grows
print(f"Model bilayer, 6-31G, lateral spacing {LATERAL_NM:.2f} nm")
print("  molecules per layer, then raw, cp, D in meV per facing pair")
per_pair = {}
for side in (1, 2, 3):
    layers = []
    for height in (0.0, SPACING_NM):
        layer = []
        for i in range(side):
            for j in range(side):
                layer += hydrogen((i*LATERAL_NM, j*LATERAL_NM, height))
        layers.append(layer)
    raw, cp, _ = interaction(layers[0], layers[1], '6-31g')
    count = side**2
    per_pair[side] = (cp - raw) / count
    print(f"  {count:d} {raw*MEV/count:10.4f} {cp*MEV/count:10.4f} "
          f"{per_pair[side]*MEV:10.4f}")
assert per_pair[3] > 0.5 * per_pair[1]
assert 0.6 < per_pair[3] / per_pair[2] < 1.6


# Effects absent from the rigid-molecule Hartree-Fock model
def coupled_cluster(real, ghosts, basis, triples):
    solver = cc.CCSD(hartree_fock(real, ghosts, basis))
    solver.conv_tol = 1e-9
    solver.kernel()
    assert solver.converged
    return solver.e_tot + (solver.ccsd_t() if triples else 0.0)


basis = 'aug-cc-pvdz'
pair_cc = coupled_cluster(lower + upper, [], basis, True)
# a two-electron fragment has no triple excitations
raw_cc = pair_cc - 2 * coupled_cluster(lower, [], basis, False)
cp_cc = pair_cc - 2 * coupled_cluster(lower, upper, basis, False)
cp_hf = table[basis][1]
print(f"CCSD(T)/aug-cc-pVDZ: raw {raw_cc*MEV:.4f} meV, "
      f"cp {cp_cc*MEV:.4f} meV, D {(cp_cc-raw_cc)*MEV:.4f} meV")
print(f"Correlation part of cp energy: {(cp_cc-cp_hf)*MEV:.4f} meV")
assert cp_cc < cp_hf

crossed = hydrogen((0, 0, SPACING_NM), axis=(0, 1, 0))
cp_crossed = interaction(lower, crossed, basis)[1]
print(f"Crossing the axes changes HF cp by {(cp_crossed-cp_hf)*MEV:.4f} meV")
long_nm = 0.077
long_a = hydrogen((0, 0, 0), bond_nm=long_nm)
long_b = hydrogen((0, 0, SPACING_NM), bond_nm=long_nm)
cp_long = interaction(long_a, long_b, basis)[1]
print(f"Bond length {long_nm:.3f} nm changes HF cp by "
      f"{(cp_long-cp_hf)*MEV:.4f} meV")
box_nm = 0.10
reduced_mass = const.m_p + const.m_e   # half the mass of one H2 molecule
confinement = (const.hbar * np.pi / (box_nm * 1e-9))**2 / (2 * reduced_mass)
print(f"Nuclear confinement in a {box_nm:.2f} nm box: "
      f"{confinement/const.e*1000:.2f} meV")

print("all assertions hold")
```

Printed output:

```
H2 bond length 0.074 nm, layer spacing 0.34 nm
Hartree-Fock pair: basis, E(H2)/hartree, raw, cp, D/meV
  sto-3g       -1.116759    2.4878    2.9411    0.4533
  3-21g        -1.122940    2.1324    3.8979    1.7655
  6-31g        -1.126755    2.9237    3.9613    1.0376
  6-31g**      -1.131294    3.1802    4.2298    1.0496
  cc-pvdz      -1.128700    4.0589    4.3233    0.2643
  aug-cc-pvdz  -1.128778    4.1894    4.2430    0.0537
  aug-cc-pvtz  -1.133034    4.1635    4.4108    0.2473
6-31G lowering of one H2, self-consistent: 0.51881 meV
6-31G lowering of one H2, second order: 0.51887 meV
Same 6-31G ghosts, aug-cc-pVTZ molecule: 0.00137 meV
6-31G scan: spacing/nm, raw, cp, D/meV
  0.28   25.27440   26.96769    1.69329
  0.34    2.92366    3.96129    1.03763
  0.40    0.31172    0.64667    0.33495
  0.46    0.10365    0.15639    0.05274
  0.52    0.06290    0.06720    0.00430
  0.60    0.03188    0.03195    0.00006
H2 quadrupole, HF/aug-cc-pVDZ: 0.4509 e bohr^2
At 0.80 nm, aug-cc-pVDZ: raw 0.01199 meV, cp 0.01554 meV
At 0.80 nm, quadrupole formula: 0.01576 meV
Model bilayer, 6-31G, lateral spacing 0.38 nm
  molecules per layer, then raw, cp, D in meV per facing pair
  1     2.9237     3.9613     1.0376
  4     2.8844     3.9395     1.0551
  9     2.8623     3.9223     1.0600
CCSD(T)/aug-cc-pVDZ: raw -1.4773 meV, cp -0.1916 meV, D 1.2856 meV
Correlation part of cp energy: -4.4346 meV
Crossing the axes changes HF cp by -0.7149 meV
Bond length 0.077 nm changes HF cp by 0.5084 meV
Nuclear confinement in a 0.10 nm box: 20.47 meV
all assertions hold
```
